# Why wide domain walls add little resistance: a spin-spiral calculation: a program that tests the result

```python
"""
Added resistivity of a magnetic spin spiral (model of a wide domain wall).
Result under test, for small b and hbar/tau << 2*Delta << E_F:
  drho/rho0 = b^2 (u^2-d^2)^2/(u^2 d^2) * [3/20 - u d/(6(u^2+d^2))]
  b = hbar v_F q/(2 Delta), q = pi/w, w = width of a 180 degree wall,
  2*Delta = exchange splitting, u and d = impurity amplitudes for spin
  along and against the local magnetization n = (sin qx, 0, cos qx).
Reduced units in the band solver: k_F = 1 and hbar^2/(2m) = 1, so E_F = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

ONE = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def formula(b, u, d):
    asym = (u*u - d*d)**2 / (u*u*d*d)
    return b*b * asym * (3/20 - u*d / (6*(u*u + d*d)))


def boltzmann(q, delta, operators, in_scattering=True, nodes=24):
    """Resistivity (arbitrary unit), out-rates and tilts from exact bands."""
    g, w = np.polynomial.legendre.leggauss(nodes)

    def edge(E, s):
        return np.sqrt(E + q*q/4 + s*np.sqrt(E*q*q + delta**2))

    def band(k, s):
        return k*k + q*q/4 - s*np.sqrt(delta**2 + (k*q)**2)

    def excess_density(E):
        total = 0.0
        for s in (1, -1):
            K = edge(E, s)
            total += K*np.sum(w*(E - band(K*g, s)))
        return total - 8/3

    E = brentq(excess_density, 0.5, 1.5, xtol=1e-15, rtol=1e-15)
    ks, weights, speeds, tilts, spinors = [], [], [], [], []
    for s in (1, -1):
        K = edge(E, s)
        k = K*g
        tilt = np.arctan2(k*q, delta)
        c, sn = np.cos(tilt/2), np.sin(tilt/2)
        chi = np.array([c, 1j*sn]) if s == 1 else np.array([1j*sn, c])
        ks.append(k)
        weights.append(K*w)
        speeds.append(2*k - s*k*q*q/np.sqrt(delta**2 + (k*q)**2))
        tilts.append(tilt)
        spinors.append(chi.T)
    weight = np.concatenate(weights)
    speed = np.concatenate(speeds)
    chi = np.concatenate(spinors)
    rate = sum(np.abs(chi.conj() @ op @ chi.T)**2 for op in operators)
    out = rate @ weight
    L = np.diag(out)
    if in_scattering:
        # The path is odd in k, so its mean over each band is zero;
        # adding these means removes the null vectors of the matrix.
        label = np.repeat([0, 1], nodes)
        same = (label[:, None] == label[None, :]).astype(float)
        L = L - rate*weight + same*weight
    path = np.linalg.solve(L, speed)
    return 1/np.sum(weight*speed*path), out, np.concatenate(tilts)


def band_increase(b, delta, operators, in_scattering=True):
    q = b*delta
    r1 = boltzmann(q, delta, operators, in_scattering)[0]
    r0 = boltzmann(0.0, delta, operators, in_scattering)[0]
    return r1/r0 - 1


def kinetic_sigma(b, delta, u, d, nodes=16):
    """Conductivity from the 2x2 density matrix, coherences included.
    Rates are u^2 and d^2; delta is in the same unit (hbar = 1)."""
    V = np.diag([u + 0j, d])
    V2 = V @ V
    scatter_in = np.kron(V, V.T)
    mu, w = np.polynomial.legendre.leggauss(nodes)
    unit = ONE.reshape(4)
    M = np.eye(4, dtype=complex)
    rhs = np.zeros(4, dtype=complex)
    inverses = []
    for m, wt in zip(mu, w/2):
        H = -delta*(SZ + b*m*SY)
        A = 1j*(np.kron(H, ONE) - np.kron(ONE, H.T))
        A = A + 0.5*(np.kron(V2, ONE) + np.kron(ONE, V2.T))
        Ai = np.linalg.inv(A)
        inverses.append(Ai)
        M -= wt*Ai @ scatter_in
        rhs += wt*m*(Ai @ unit)
    mean = np.linalg.lstsq(M, rhs, rcond=1e-11)[0]
    sigma = 0.0
    for m, wt, Ai in zip(mu, w/2, inverses):
        F = Ai @ (m*unit + scatter_in @ mean)
        sigma += wt*m*(F[0] + F[3]).real
    return sigma


def kinetic_increase(b, delta, u, d):
    return kinetic_sigma(0.0, delta, u, d)/kinetic_sigma(b, delta, u, d) - 1


# --- Spiral eigenstates checked in the laboratory frame -------------------
k, q, D = 0.7, 0.3, 0.13
tilt = np.arctan2(k*q, D)
root = np.sqrt(D*D + (k*q)**2)
for s in (1, -1):
    c, sn = np.cos(tilt/2), np.sin(tilt/2)
    chi = np.array([c, 1j*sn]) if s == 1 else np.array([1j*sn, c])

    def psi(x):
        a = q*x/2
        R = np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])
        return np.exp(1j*k*x)*(R @ chi)

    h = 0.01
    for x in (0.4, 3.1, 9.7):
        second = (-psi(x+2*h) + 16*psi(x+h) - 30*psi(x)
                  + 16*psi(x-h) - psi(x-2*h))/(12*h*h)
        sn_op = np.sin(q*x)*SX + np.cos(q*x)*SZ
        p = psi(x)
        residual = -second - D*sn_op @ p - (k*k + q*q/4 - s*root)*p
        assert np.max(np.abs(residual)) < 1e-7
        assert abs((p.conj() @ sn_op @ p).real - s*np.cos(tilt)) < 1e-12
        assert abs((p.conj() @ SY @ p).real - s*np.sin(tilt)) < 1e-12

# --- Added resistivity: two independent transport calculations ------------
small_b, small_D = 0.02, 1e-4
worst_band = worst_kinetic = 0.0
for u, d in ((1.0, 5**0.5), (1.0, 2.0), (1.0, -1.5), (1.7, 1.0)):
    target = formula(small_b, u, d)
    imp = [np.diag([u, d])]
    e1 = abs(band_increase(small_b, small_D, imp)/target - 1)
    e2 = abs(kinetic_increase(small_b, 300.0, u, d)/target - 1)
    worst_band, worst_kinetic = max(worst_band, e1), max(worst_kinetic, e2)
    out_only = small_b**2*(u*u - d*d)**2/(u*u*d*d)*3/20
    got = band_increase(small_b, small_D, imp, in_scattering=False)
    assert abs(got/out_only - 1) < 0.01
# tolerance covers the neglected orders b^2, Delta/E_F and 1/(Delta tau)^2
assert worst_band < 0.01 and worst_kinetic < 0.01
equal_spin = kinetic_increase(0.2, 20.0, 1.3, 1.3)
assert abs(equal_spin) < 1e-10

# Out-rate is the weighted mean of the two channel rates, even at large tilt
u, d = 1.0, 5**0.5
_, out, tilts = boltzmann(1.0*small_D, small_D, [np.diag([u, d])])
n = len(out)//2
c2, s2 = np.cos(tilts/2)**2, np.sin(tilts/2)**2
expected = np.concatenate([u*u*c2[:n] + d*d*s2[:n], d*d*c2[n:] + u*u*s2[n:]])
assert np.max(np.abs(out/2/expected - 1)) < 1e-3

# --- Worked example: rough parameters in the regime of cobalt -------------
hbar, e, m_e = const.hbar, const.e, const.m_e
kF, split, rho0 = 10e9, 1.0*e, 6e-8
ratio, width, side = 5.0, 15e-9, 20e-9
temperature, amr = 350.0, 0.02
Delta = split/2
EF = hbar**2*kF**2/(2*m_e)
vF = hbar*kF/m_e
density = kF**3/(3*np.pi**2)
tau_sum = 2*m_e/(density*e*e*rho0)
tau_up = tau_sum*ratio/(1 + ratio)
tau_dn = tau_sum/(1 + ratio)
u, d = 1.0, np.sqrt(ratio)
impurity = [np.diag([u, d])]
D = Delta/EF


def lag(w):
    return hbar*vF*np.pi/(2*Delta*w)


b = lag(width)
rel = formula(b, u, d)
drho = rel*rho0
RA = drho*width
finite_split = band_increase(b, D, impurity)
finite_life = kinetic_increase(b, Delta*tau_up/hbar, u, d)
# Trial spin mixing, for Delta << E_F only. The flips also raise the base
# resistivity, which causes most of the drop in the relative increase.
flip = [np.sqrt(0.5)*SX, np.sqrt(0.5)*SY]
mixed = band_increase(b, small_D, impurity + flip)

# Inverse-square law with exact bands at the example's finite splitting
wide = [band_increase(lag(w), D, impurity) for w in (60e-9, 120e-9)]
exponent = np.log(wide[1]/wide[0])/np.log(2)
assert abs(exponent + 2) < 0.03

# One smooth wall: angle = 2 atan(exp(x/L)), peak turning rate 1/L = pi/w
precession = 1/b     # precession angle per length L


def torque(x, spin):
    field = np.array([1/np.cosh(x), 0.0, -np.tanh(x)])
    return precession*np.cross(spin, field)


xs = np.linspace(-12, 12, 4801)
start = np.array([1/np.cosh(xs[0]), 0.0, -np.tanh(xs[0])])
sol = solve_ivp(torque, (xs[0], xs[-1]), start, method="DOP853",
                t_eval=xs, rtol=1e-9, atol=1e-11)
assert sol.success
peak_tilt = np.arcsin(np.max(sol.y[1]))
end = np.array([1/np.cosh(xs[-1]), 0.0, -np.tanh(xs[-1])])
left_tilt = np.linalg.norm(np.cross(sol.y[:, -1], end))
# its peak tilt differs from that of a uniform spiral at relative order b^2
assert abs(peak_tilt/np.arctan(b) - 1) < 0.06
assert left_tilt < 0.01*peak_tilt

# Upper estimate of ballistic reflection: grazing electrons below the shift
shift = hbar**2*(np.pi/width)**2/(8*m_e)
sharvin = 2*e*e/const.h*kF**2/(4*np.pi)
RA_ballistic = shift/EF/sharvin

print("INPUTS (rough, cobalt regime)")
print(f"Fermi wave number: {kF*1e-9:.1f} 1/nm")
print(f"exchange splitting 2 Delta: {split/e:.2f} eV")
print(f"resistivity rho0: {rho0*1e8:.1f} uOhm cm")
print(f"channel resistivity ratio d^2/u^2: {ratio:.1f}")
print(f"wall width: {width*1e9:.0f} nm")
print(f"wire side: {side*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print("INTERMEDIATE VALUES")
print(f"Fermi energy: {EF/e:.3f} eV")
print(f"Fermi velocity: {vF:.3e} m/s")
print(f"turning rate q: {np.pi/width*1e-9:.4f} 1/nm")
print(f"lifetime, majority: {tau_up*1e15:.2f} fs")
print(f"lifetime, minority: {tau_dn*1e15:.2f} fs")
print(f"mean free path, majority: {vF*tau_up*1e9:.1f} nm")
print(f"mean free path, minority: {vF*tau_dn*1e9:.1f} nm")
print(f"mistracking parameter b: {b:.4f}")
print(f"largest tilt in spiral: {np.degrees(np.arctan(b)):.2f} deg")
print(f"largest opposite-spin weight: {100*np.sin(np.arctan(b)/2)**2:.3f} %")
print(f"asymmetry factor: {(u*u-d*d)**2/(u*u*d*d):.3f}")
print(f"bracket: {3/20-u*d/(6*(u*u+d*d)):.4f}")
print("RESULTS OF THE FORMULA")
for w in (15e-9, 30e-9, 60e-9):
    f = formula(lag(w), u, d)
    print(f"w = {w*1e9:.0f} nm: drho/rho0 = {100*f:.4f} %, "
          f"w*drho = {f*rho0*w*1e18:.3f} 1e-18 Ohm m2")
print(f"added resistivity, 15 nm: {drho*1e8:.4f} uOhm cm")
print(f"w*drho/area, uniform spiral, 15 nm: {RA/side**2*1e3:.2f} mOhm")
print(f"1 um of wire without wall: {rho0*1e-6/side**2:.1f} Ohm")
print("TESTS")
print(f"worst error, band Boltzmann: {100*worst_band:.3f} %")
print(f"worst error, kinetic equation: {100*worst_kinetic:.3f} %")
print(f"equal amplitudes, Delta << E_F, |drho/rho0| below 1e-10: {abs(equal_spin) < 1e-10}")
print(f"width exponent, exact bands, 60-120 nm: {exponent:.4f}")
print(f"smooth wall, peak tilt: {np.degrees(peak_tilt):.2f} deg")
print(f"smooth wall, tilt left behind: {np.degrees(left_tilt):.4f} deg")
print("NEGLECTED EFFECTS, 15 nm")
print(f"Delta/E_F: {D:.4f}")
print(f"drho/rho0 with exact bands: {100*finite_split:.4f} %")
print(f"hbar/(2 Delta tau), minority: {hbar/(split*tau_dn):.4f}")
print(f"drho/rho0 with finite lifetime and b: {100*finite_life:.4f} %")
print(f"drho/rho0 with trial spin mixing, Delta << E_F: {100*mixed:.4f} %")
print(f"thermal energy: {const.k*temperature/e:.4f} eV")
print(f"thermal energy/splitting: {const.k*temperature/split:.4f}")
print(f"spiral energy shift: {shift/e*1e3:.4f} meV")
print(f"ballistic upper estimate: {RA_ballistic*1e18:.3f} 1e-18 Ohm m2")
print(f"anisotropic magnetoresistance, rough input: {100*amr:.1f} %")
print(f"its wall average, turning through current: {100*amr/2:.1f} %")
print("success")
```

Printed output:

```
INPUTS (rough, cobalt regime)
Fermi wave number: 10.0 1/nm
exchange splitting 2 Delta: 1.00 eV
resistivity rho0: 6.0 uOhm cm
channel resistivity ratio d^2/u^2: 5.0
wall width: 15 nm
wire side: 20 nm
temperature: 350 K
INTERMEDIATE VALUES
Fermi energy: 3.810 eV
Fermi velocity: 1.158e+06 m/s
turning rate q: 0.2094 1/nm
lifetime, majority: 29.19 fs
lifetime, minority: 5.84 fs
mean free path, majority: 33.8 nm
mean free path, minority: 6.8 nm
mistracking parameter b: 0.1596
largest tilt in spiral: 9.07 deg
largest opposite-spin weight: 0.625 %
asymmetry factor: 3.200
bracket: 0.0879
RESULTS OF THE FORMULA
w = 15 nm: drho/rho0 = 0.7163 %, w*drho = 6.447 1e-18 Ohm m2
w = 30 nm: drho/rho0 = 0.1791 %, w*drho = 3.223 1e-18 Ohm m2
w = 60 nm: drho/rho0 = 0.0448 %, w*drho = 1.612 1e-18 Ohm m2
added resistivity, 15 nm: 0.0430 uOhm cm
w*drho/area, uniform spiral, 15 nm: 16.12 mOhm
1 um of wire without wall: 150.0 Ohm
TESTS
worst error, band Boltzmann: 0.035 %
worst error, kinetic equation: 0.042 %
equal amplitudes, Delta << E_F, |drho/rho0| below 1e-10: True
width exponent, exact bands, 60-120 nm: -1.9988
smooth wall, peak tilt: 9.33 deg
smooth wall, tilt left behind: 0.0121 deg
NEGLECTED EFFECTS, 15 nm
Delta/E_F: 0.1312
drho/rho0 with exact bands: 0.6287 %
hbar/(2 Delta tau), minority: 0.1128
drho/rho0 with finite lifetime and b: 0.7014 %
drho/rho0 with trial spin mixing, Delta << E_F: 0.3457 %
thermal energy: 0.0302 eV
thermal energy/splitting: 0.0302
spiral energy shift: 0.4178 meV
ballistic upper estimate: 0.178 1e-18 Ohm m2
anisotropic magnetoresistance, rough input: 2.0 %
its wall average, turning through current: 1.0 %
success
```
